# Why Air Drag Limits the Speed of a Wafer-Bonding Front: test program

```python
"""
Result under test: a steady wafer-bonding front in air has speed
    U = C W**(5/4) * slip**(1/2) / (viscosity * D**(1/4)),
    C = 18 * 2**(5/4) / (6 K)**(5/2).
W: adhesion energy per area; D: half the bending stiffness of one wafer;
slip: mean free path of air; K: tip curvature of the scaled gap H(X), where
    H''''' = -1/(H(H+1)), H(0)=H'(0)=0, H''(infinity)=0.
Gap unit is 6*slip. Length unit L satisfies L**5=18*D*slip**3/(viscosity*U).
An extended calculation allows compressed air to remain at a finite contact gap.
All dimensional calculations use SI units.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_bvp

# Energy release of two bent plates, from the derivative of their total energy.
length, opening, position, stiffness = sp.symbols("a d x B", positive=True)
c2, c3 = sp.symbols("c2 c3")
deflection = c2 * position**2 + c3 * position**3
coefficients = sp.solve(
    [deflection.subs(position, length) - opening / 2,
     sp.diff(deflection, position, 2).subs(position, length)],
    [c2, c3], dict=True)[0]
deflection = deflection.subs(coefficients)
bend = sp.diff(deflection, position, 2)
plate_energy = sp.integrate(stiffness * bend**2, (position, 0, length))
release = -sp.diff(plate_energy, length)
gap_curvature = 2 * bend.subs(position, 0)
assert sp.simplify(release - stiffness * gap_curvature**2 / 4) == 0

# Flow between slipping walls, solved by finite differences.
points = 401
step = 1.0 / (points - 1)
test_slip = 0.3
matrix = np.zeros((points, points))
source = -np.ones(points)
for row in range(1, points - 1):
    matrix[row, row - 1:row + 2] = np.array([1, -2, 1]) / step**2
matrix[0, :3] = -test_slip * np.array([-3, 4, -1]) / (2 * step)
matrix[0, 0] += 1
matrix[-1, -3:] = test_slip * np.array([1, -4, 3]) / (2 * step)
matrix[-1, -1] += 1
source[[0, -1]] = 0
velocity = np.linalg.solve(matrix, source)
flow_numeric = step * np.sum((velocity[1:] + velocity[:-1]) / 2)
flow_formula = (1 + 6 * test_slip) / 12
assert abs(flow_numeric / flow_formula - 1) < 1e-4

# Logarithmic grid and integrals with power-law ends.
X = np.geomspace(1e-6, 1e6, 5000)
log_step = np.log(X[1] / X[0])


def to_infinity(values, power):
    integrand = values * X
    pieces = (integrand[1:] + integrand[:-1]) * log_step / 2
    result = np.zeros_like(X)
    result[:-1] = np.cumsum(pieces[::-1])[::-1]
    return result + integrand[-1] / (-power - 1)


def from_tip(values, power):
    integrand = values * X
    pieces = (integrand[1:] + integrand[:-1]) * log_step / 2
    result = np.zeros_like(X)
    result[1:] = np.cumsum(pieces)
    return result + integrand[0] / (power + 1)


def plate_shape(pressure):
    minus_third = to_infinity(pressure, -7 / 3)
    curvature = to_infinity(minus_third, -4 / 3)
    slope = from_tip(curvature, 0)
    gap = from_tip(slope, 1)
    return gap, slope, curvature, minus_third


# Fixed-point solution; the geometric mean damps the inverse response to H.
H = X**2 / (1 + X**(1 / 3))
for iteration in range(400):
    P = to_infinity(1 / (H * (H + 1)), -10 / 3)
    new_H, slope, curvature, minus_third = plate_shape(P)
    change = np.max(np.abs(np.log(new_H / H)))
    H = H**(2 / 3) * new_H**(1 / 3)
    if change < 1e-10:
        break
assert change < 1e-8
K = curvature[0]
C = 18 * 2**1.25 / (6 * K)**2.5

# The no-slip similarity coefficient must emerge far from the tip.
far = np.argmin(np.abs(X - 1e5))
far_coefficient = H[far] / X[far]**(5 / 3)
far_formula = (243 / 280)**(1 / 3)
assert abs(far_coefficient / far_formula - 1) < 2e-3

# Adhesion energy supplied at the tip versus dissipation throughout the gap.
loss_density = 1 / (H + 1)
loss_to_X = from_tip(loss_density, 0)
total_loss = loss_to_X[-1] + 1.5 * X[-1] * loss_density[-1]
assert abs(total_loss / (K**2 / 2) - 1) < 1e-3
half_X = np.interp(total_loss / 2, loss_to_X, X)
half_H = np.interp(half_X, X, H)


# Independent collocation solution in scaled derivatives and log(X).
def equations(log_x, y):
    x = np.exp(log_x)
    a, b, c, d, e = y
    return np.array([b - 2 * a, c - b, d, d + e,
                     2 * e - x / (a * (a * x**2 + 1))])


right_X = 1e4


def boundaries(left, right):
    a, b, c, d, e = right
    driving = right_X / (a * (a * right_X**2 + 1))
    return np.array([left[0] - left[2] / 2, left[1] - left[2],
                     d + c / 3, e + 4 * d / 3, driving - 7 * e / 3])


mesh = np.linspace(np.log(1e-5), np.log(right_X), 500)
start = np.array([H / X**2, slope / X, curvature,
                  -X * minus_third, X**2 * P])
guess = np.array([np.interp(mesh, np.log(X), item) for item in start])
collocation = solve_bvp(equations, boundaries, mesh, 1.03 * guess,
                        tol=1e-5, max_nodes=15000)
assert collocation.success, collocation.message
K_collocation = collocation.y[2, 0]
assert abs(K_collocation / K - 1) < 2e-3

# Rough SiC and room-air inputs.
young = 450e9
poisson = 0.20
density = 3200.0
thickness = 0.35e-3
radius = 75e-3
adhesion = 0.020
viscosity = 1.8e-5
temperature = 295.0
air_pressure = constants.atm
air_mass = 29.0 * constants.atomic_mass
slip = viscosity / air_pressure * np.sqrt(
    np.pi * constants.k * temperature / (2 * air_mass))
B = young * thickness**3 / (12 * (1 - poisson**2))
D = B / 2
tip_curvature = np.sqrt(2 * adhesion / D)
front_length = np.sqrt(6 * slip * K / tip_curvature)
speed = C * adhesion**1.25 * slip**0.5 / (viscosity * D**0.25)
pressure_unit = adhesion / (3 * slip * K**2)

# Physical-unit energy balance tests the powers and numerical prefactor.
x_physical = front_length * X
h_physical = 6 * slip * H
density_loss = 12 * viscosity * speed / (h_physical + 6 * slip)
loss_physical = np.sum((density_loss[1:] + density_loss[:-1])
                       * np.diff(x_physical) / 2)
loss_physical += density_loss[0] * x_physical[0]
loss_physical += 1.5 * density_loss[-1] * x_physical[-1]
assert abs(loss_physical / adhesion - 1) < 2e-3


# Compressed air: absolute pressure q is in units of ambient pressure.
def compressed_front(contact_gap):
    H0 = contact_gap / (6 * slip)
    gap = H + H0
    q = np.ones_like(X)
    ratio = pressure_unit / air_pressure
    damping = 0.2
    for iteration in range(700):
        rate = ratio / (gap * (q * gap + 1))
        exponent = to_infinity(rate, -10 / 3)
        weighted = from_tip(rate / gap * np.exp(-exponent), 0)
        trapped = 1 / (np.exp(-exponent[0]) / H0 + weighted[-1])
        q_tip = trapped / H0
        new_q = np.exp(exponent) * (
            q_tip * np.exp(-exponent[0]) + trapped * weighted)
        moving = np.maximum(new_q * gap - trapped, 0)
        pressure_drop = moving / (gap**2 * (new_q * gap + 1))
        load = to_infinity(pressure_drop, -10 / 3)
        shape, _, bend_now, _ = plate_shape(load)
        new_gap = H0 + shape
        K_now = bend_now[0]
        new_ratio = adhesion / (3 * slip * K_now**2 * air_pressure)
        error = max(np.max(np.abs(np.log(new_gap / gap))),
                    np.max(np.abs(np.log(new_q / q))),
                    abs(np.log(new_ratio / ratio)))
        if error < 1e-7:
            break
        gap = gap**(1 - damping) * new_gap**damping
        q = q**(1 - damping) * new_q**damping
        ratio = ratio**(1 - damping) * new_ratio**damping
    assert error < 1e-5, error
    assert abs(q_tip / (1 + ratio * load[0]) - 1) < 0.02
    viscous_density = pressure_drop * (gap - trapped / new_q)
    viscous = from_tip(viscous_density, 0)[-1]
    viscous += 1.5 * X[-1] * viscous_density[-1]
    stored = (trapped * np.log(q_tip) - trapped + H0) / ratio
    supplied = K_now**2 / 2
    assert abs((viscous + stored) / supplied - 1) < 0.01
    length_now = np.sqrt(6 * slip * K_now / tip_curvature)
    speed_now = 18 * D * slip**3 / (viscosity * length_now**5)
    return speed_now, viscous / supplied, stored / supplied, q_tip


contact_gaps = np.array([0.5e-9, 1.0e-9, 2.0e-9])
compressed = [compressed_front(gap) for gap in contact_gaps]

# Other scales and neglected effects.
shear_speed = np.sqrt(young / (2 * (1 + poisson) * density))
plate_speed = np.sqrt(young / ((1 - poisson**2) * density))
assert speed < 1e-3 * shear_speed
edge_X = radius / front_length
edge_gap = 6 * slip * np.interp(edge_X, X, H)
edge_bend = np.interp(edge_X, X, curvature)
edge_load = np.interp(edge_X, X, P)
inertia_scale = density * thickness / 2 * speed**2 * front_length**2 / D
edge_inertia = inertia_scale * edge_bend / edge_load
weight = density * thickness * constants.g
weight_X = np.exp(np.interp(np.log(weight / pressure_unit),
                            np.log(P[::-1]), np.log(X[::-1])))
air_density = air_pressure * air_mass / (constants.k * temperature)
edge_reynolds = air_density * speed * edge_gap**2 / (viscosity * radius)
low_pressure = 100 * constants.torr
low_pressure_speed = speed * np.sqrt(air_pressure / low_pressure)

print("INPUTS: rough SiC values and room air")
print(f"Young modulus: {young/1e9:.0f} GPa")
print(f"Poisson ratio: {poisson:.2f}")
print(f"SiC density: {density/1000:.1f} g/cm3")
print(f"thickness of each wafer: {thickness*1e3:.2f} mm")
print(f"wafer radius: {radius*1e3:.0f} mm")
print(f"adhesion energy: {adhesion*1e3:.0f} mJ/m2")
print(f"air viscosity: {viscosity*1e6:.0f} uPa s")
print(f"temperature: {temperature:.0f} K")
print(f"air pressure: {air_pressure/constants.torr:.0f} Torr")
print(f"mean molecular mass of air: {air_mass/constants.atomic_mass:.0f} u")
print("SCALED FRONT")
print(f"K by integral iteration: {K:.5f}")
print(f"K by collocation: {K_collocation:.5f}")
print(f"speed coefficient C: {C:.5f}")
print(f"far coefficient, numerical: {far_coefficient:.5f}")
print(f"far coefficient, formula: {far_formula:.5f}")
print(f"scaled dissipation: {total_loss:.5f}")
print(f"scaled adhesion energy: {K**2/2:.5f}")
print("CONSTANT-SLIP RESULT")
print(f"mean free path and slip length: {slip*1e9:.1f} nm")
print(f"bending stiffness B of one wafer: {B:.3f} N m")
print(f"combined stiffness D: {D:.3f} N m")
print(f"gap curvature at tip: {tip_curvature:.4f} 1/m")
print(f"front length L: {front_length*1e3:.3f} mm")
print(f"gap unit: {6*slip*1e9:.0f} nm")
print(f"front speed: {speed*100:.3f} cm/s = {speed:.5f} m/s")
print(f"integrated dissipation: {loss_physical*1e3:.3f} mJ/m2")
print(f"half dissipated within: {half_X*front_length*1e3:.3f} mm")
print(f"gap at that point: {half_H*6*slip*1e9:.0f} nm")
print(f"overpressure unit: {pressure_unit/1000:.2f} kPa")
print(f"shear-wave speed: {shear_speed:.0f} m/s")
print(f"extensional plate-wave speed: {plate_speed:.0f} m/s")
print(f"shear-wave speed / front speed: {shear_speed/speed:.3e}")
print("COMPRESSED AIR LEFT AT CONTACT")
for contact_gap, values in zip(contact_gaps, compressed):
    print(f"gap {contact_gap*1e9:.1f} nm: speed {values[0]*100:.3f} cm/s, "
          f"viscous {values[1]*100:.1f} %, stored {values[2]*100:.1f} %, "
          f"tip pressure {values[3]:.1f} atm")
print("OTHER NEGLECTED EFFECTS AND VARIATIONS")
print(f"speed if slip is 1.5 times larger: {speed*np.sqrt(1.5)*100:.3f} cm/s")
print(f"speed if only one wafer bends: {speed*2**(-0.25)*100:.3f} cm/s")
print(f"constant-slip speed at 100 Torr: {low_pressure_speed*100:.3f} cm/s")
print(f"front length / wafer thickness: {front_length/thickness:.2f}")
print(f"plate inertia / bending at one radius: {edge_inertia:.2e}")
print(f"gap one radius ahead: {edge_gap*1e6:.1f} um")
print(f"reduced air Reynolds number there: {edge_reynolds:.2e}")
print(f"weight per area of one wafer: {weight:.2f} Pa")
print(f"air pressure equals weight at: {weight_X*front_length*1e3:.1f} mm")
print(f"slip-flow factor, numerical / formula: {flow_numeric/flow_formula:.6f}")
print("finished without a failed check")
```

Output:

```
INPUTS: rough SiC values and room air
Young modulus: 450 GPa
Poisson ratio: 0.20
SiC density: 3.2 g/cm3
thickness of each wafer: 0.35 mm
wafer radius: 75 mm
adhesion energy: 20 mJ/m2
air viscosity: 18 uPa s
temperature: 295 K
air pressure: 760 Torr
mean molecular mass of air: 29 u
SCALED FRONT
K by integral iteration: 2.08303
K by collocation: 2.08293
speed coefficient C: 0.07752
far coefficient, numerical: 0.95386
far coefficient, formula: 0.95386
scaled dissipation: 2.16954
scaled adhesion energy: 2.16951
CONSTANT-SLIP RESULT
mean free path and slip length: 64.8 nm
bending stiffness B of one wafer: 1.675 N m
combined stiffness D: 0.837 N m
gap curvature at tip: 0.2186 1/m
front length L: 1.924 mm
gap unit: 389 nm
front speed: 0.862 cm/s = 0.00862 m/s
integrated dissipation: 20.000 mJ/m2
half dissipated within: 3.077 mm
gap at that point: 692 nm
overpressure unit: 23.73 kPa
shear-wave speed: 7655 m/s
extensional plate-wave speed: 12103 m/s
shear-wave speed / front speed: 8.883e+05
COMPRESSED AIR LEFT AT CONTACT
gap 0.5 nm: speed 0.778 cm/s, viscous 92.7 %, stored 7.4 %, tip pressure 15.9 atm
gap 1.0 nm: speed 0.815 cm/s, viscous 93.8 %, stored 6.2 %, tip pressure 9.2 atm
gap 2.0 nm: speed 0.862 cm/s, viscous 94.7 %, stored 5.3 %, tip pressure 5.7 atm
OTHER NEGLECTED EFFECTS AND VARIATIONS
speed if slip is 1.5 times larger: 1.055 cm/s
speed if only one wafer bends: 0.725 cm/s
constant-slip speed at 100 Torr: 2.375 cm/s
front length / wafer thickness: 5.50
plate inertia / bending at one radius: 6.21e-07
gap one radius ahead: 164.4 um
reduced air Reynolds number there: 2.07e-04
weight per area of one wafer: 10.98 Pa
air pressure equals weight at: 37.8 mm
slip-flow factor, numerical / formula: 0.999998
finished without a failed check
```
